# Pumping capacity of a rotating susceptor

One face of a disc of radius $R$, spinning at angular speed $\omega$ in otherwise still gas of kinematic viscosity $\nu$, draws in the volume flow

$$Q = C\,\pi R^2\sqrt{\nu\omega},$$

with $C$ = 0.884.

**Conventions.** The disc lies in the plane $z=0$ and the gas fills $z>0$. The velocity components are $u$ (radial), $v$ (azimuthal) and $w$ (axial, positive away from the disc). The scaled height is $\zeta = z\sqrt{\omega/\nu}$, and a prime on $F$, $G$ or $H$ means $d/d\zeta$. $Q$ is counted at the temperature and pressure of the gas above the disc.

**A SiC epitaxy susceptor.** Take a disc with $R$ = 75 mm at 500 rpm, so $\omega$ = 52.4 s⁻¹. The carrier gas is a model gas of uniform density with an assumed $\nu$ = 0.005 m²/s. The length scale $\sqrt{\nu/\omega}$ is 9.77 mm, the intake speed $C\sqrt{\nu\omega}$ is 0.453 m/s, and the demand is $Q$ = 0.00800 m³/s.

**Why the feed matters.** Let a closed-wall chamber be fed from the top and pumped from below the disc, and let the disc keep its still-gas demand. Through a horizontal plane just above the disc layer, the net downward flow equals the feed $Q_f$. The part of the plane over the disc carries $Q$ downward. If $Q_f<Q$, the rest of the plane must carry a net upward flow $Q-Q_f$. This gas cannot leave through the top, so it turns and comes down again: it recirculates. For an assumed feed of 0.005 m³/s, counted at the same gas state, the returning flow is 0.00300 m³/s.

## Derivation 1: local equations and a series from the far gas

### Reduction to ordinary equations

In Cartesian coordinates, seek a steady flow of the form

$$u_x=\omega(xF-yG),\quad u_y=\omega(yF+xG),\quad u_z=\sqrt{\nu\omega}\,H,$$

where $F,G,H$ depend on $\zeta$ alone. Thus $u=r\omega F$ and $v=r\omega G$. Incompressibility gives

$$H'=-2F.$$

Since $u_z$ depends on $z$ alone, the axial momentum equation makes $\partial p/\partial z$ a function of $z$ alone. The radial pressure gradient is therefore the same at every height. It vanishes in the far gas, where $u=v=0$, so it vanishes everywhere.

The $x$ component of the Navier–Stokes equation, divided by $\omega^2$, is then

$$x(F^2-G^2+HF')-y(2FG+HG')=xF''-yG''.$$

It holds for all $x$ and $y$, so

$$F''=F^2-G^2+HF',\qquad G''=2FG+HG'.$$

No slip at the disc requires $F(0)=0$, $G(0)=1$ and $H(0)=0$. Far away $F,G\to0$ and $H\to-C$, with $C>0$ still unknown.

### Removing the unknown from the equations

Put $s=C\zeta$, $F=C^2f$, $G=C^2g$ and $H=Ch$. The three equations keep their form with $s$ as the variable, and the far condition becomes $h\to-1$. The wall conditions become

$$f=0,\qquad h=0,\qquad g=1/C^2 .$$

To first order in the small far-field quantities, $f''+f'=0$ and $g''+g'=0$, where primes now mean $d/ds$. The decaying solutions are proportional to $e^{-s}$. Let $\eta=a\,e^{-s}$, with $a>0$ the leading amplitude of $f$, and write

$$f=\sum_{n\ge1}p_n\eta^n,\qquad g=\sum_{n\ge1}q_n\eta^n,\qquad h=-1+2\sum_{n\ge1}\frac{p_n}{n}\eta^n,$$

with $p_1=1$ and $q_1=b$. The last series follows from $h'=-2f$, because $d\eta^n/ds=-n\eta^n$. Equating powers of $\eta$ gives, for $n\ge2$,

$$n(n-1)p_n=\sum_{k=1}^{n-1}\left[\left(1-\frac{2(n-k)}{k}\right)p_kp_{n-k}-q_kq_{n-k}\right],$$

$$n(n-1)q_n=\sum_{k=1}^{n-1}2\left(1-\frac{n-k}{k}\right)p_kq_{n-k}.$$

The first steps are

$$p_2=-\frac{1+b^2}{2},\quad q_2=0,\quad p_3=\frac{1+b^2}{4},\quad q_3=-\frac{b(1+b^2)}{12},$$

$$p_4=-\frac{(1+b^2)(17+b^2)}{144}.$$

### Meeting the disc

At the disc $s=0$ and $\eta=a$. Two wall conditions fix the two unknowns $a$ and $b$:

$$\sum_n p_na^n=0,\qquad 2\sum_n\frac{p_n}{n}a^n=1.$$

The third then gives

$$C=\Big(\sum_nq_na^n\Big)^{-1/2}.$$

The terms are computed up to $n=12$. Each sum is evaluated as a binomial mean of its partial sums $S_N$:

$$\bar S=\frac{1}{2^6}\sum_{m=0}^{6}\binom{6}{m}S_{6+m}.$$

If a series converges, such means tend to its sum as the highest order grows, since the weights are positive and add up to one. Newton's method for the two conditions, started from $a$ = 1.2 and $b$ = 1.3, gives $a$ = 1.182 and $b$ = 1.300, hence

$C$ = 0.884.

Moving the mean down by one order leaves both wall conditions satisfied to within $10^{-4}$.

The gas approaches the disc at the speed $C\sqrt{\nu\omega}$, which is the same at every radius. Through the area $\pi R^2$ it delivers $Q=C\pi R^2\sqrt{\nu\omega}$.

## Derivation 2: control-volume balances and the outflow at the rim

This route starts from finite volumes of gas and counts what leaves at the rim. Its premises on the velocity are $u=r\omega F(\zeta)$, $v=r\omega G(\zeta)$ and $w=\sqrt{\nu\omega}\,H(\zeta)$, with pressure independent of $r$. The constant $C$ is the scaled downward speed far above the disc.

### Three balances above a height

**Mass.** Take the cylinder of radius $r$ from height $z$ to the far gas. Inflow from above equals outflow through the bottom and side:

$$C=-H+2\int_\zeta^\infty F\,d\zeta_1 .$$

At the disc $H=0$, so $C=2\int_0^\infty F\,d\zeta$.

**Angular momentum.** For the same cylinder, divide every contribution by $\tfrac{\pi}{2}\rho\omega^2r^4\sqrt{\nu/\omega}$. The side carries out $4\int_\zeta^\infty FG\,d\zeta_1$, the bottom carries out $-HG$, and shear on the bottom supplies the torque $-G'$. The side has no azimuthal shear because $v/r$ does not depend on $r$. Therefore

$$G'-HG+4\int_\zeta^\infty FG\,d\zeta_1=0.$$

**Radial momentum.** Take a thin wedge of angle $\varepsilon$ cut from this cylinder, and project momentum on its bisector. The outflow has three parts:

- through the curved side, $\varepsilon r\rho\int u^2\,dz$;
- through the two flat sides, $-\varepsilon\rho\iint v^2\,dr\,dz$, because their normals are turned by $\varepsilon$;
- through the bottom, $-\varepsilon\rho\int wu\,r\,dr$.

The pressure forces on the curved and flat sides cancel. So do the viscous normal forces, since $\partial u/\partial r=u/r$. Shear on the bottom remains. Division by $\tfrac13\varepsilon\rho\omega^2r^3\sqrt{\nu/\omega}$ gives

$$F'-HF+\int_\zeta^\infty(3F^2-G^2)\,d\zeta_1=0.$$

### Solving the balances with trial profiles

Let $\xi=e^{-C\zeta}$, which runs from 0 in the far gas to 1 at the disc. Use

$$F=C^2\sum_{j=1}^{5}f_j\xi^j,\qquad G=C^2\sum_{j=1}^{5}g_j\xi^j .$$

The condition $F(0)=0$ and the mass balance at the disc become

$$\sum_jf_j=0,\qquad\sum_j\frac{f_j}{j}=\frac12 .$$

The difference of a momentum balance at two neighbouring heights is the balance of the slice between them. Weight the slices by $\xi^i$ and add them over all heights, for $i=0,1,2,3$. The weight $i=0$ is the balance of the whole gas column. With $\int_0^\infty\xi^n\,d(C\zeta)=1/n$, the radial and angular balances are

$$\sum_j\frac{j(j-1)f_j}{i+j}+\sum_{j,k}\frac{(2k/j-1)f_jf_k+g_jg_k}{i+j+k}=0,$$

$$\sum_j\frac{j(j-1)g_j}{i+j}+\sum_{j,k}\frac{2(k/j-1)f_jg_k}{i+j+k}=0 .$$

These eight equations and the two conditions fix the ten coefficients. Newton's method starts from the profiles $\tfrac38\xi(1-\xi)(3-\xi)$ for $F/C^2$ and $\tfrac14(6\xi-\xi^3)$ for $G/C^2$. Finally $G(0)=1$ gives

$$C=\Big(\sum_jg_j\Big)^{-1/2},$$

which is 0.8844. It agrees with the first route to within one part in a thousand.

### Outflow at the rim

The gas thrown out across the cylinder $r=R$ is

$$Q=2\pi R\int_0^\infty u\,dz=2\pi R^2\sqrt{\nu\omega}\int_0^\infty F\,d\zeta=C\pi R^2\sqrt{\nu\omega}.$$

The last step uses the mass balance at the disc. The rim outflow of the model susceptor, integrated from the trial profile, is 0.00800 m³/s.

## What each route assumes

**Both routes** assume:

- steady, laminar, axisymmetric flow of a Newtonian gas with uniform density and viscosity;
- no slip at the disc, and no rotation or radial motion in the far gas;
- $u$ and $v$ proportional to $r$, and $w$ independent of $r$, out to $r=R$. The profile is that of an unbounded disc, and $Q$ contains no edge correction.

**Derivation 1** further assumes that the far-field series, with $a>0$, converges up to the disc. It takes the pressure condition from the Navier–Stokes equations and the still far gas. Its numerical value rests on the terms up to $n=12$.

**Derivation 2** takes the radially uniform pressure as a premise. It further assumes that the weighted balances approach the full balances as more powers of $\xi$ and more weights are used. Its numerical value rests on five powers in each profile.

**The recirculation argument** adds that the chamber leaves the disc's still-gas demand unchanged, that the feed enters above the chosen plane, and that the outlet lies below it.